# How an Insulator Field Changes the Classical Charge-Capture Barrier: a numerical check

```python
"""
Result under test: for two parabolic energy surfaces of equal curvature,
lowering the trap level by s = q*F*x changes the classical capture barrier
B = (L + dE)^2 / (4 L) by  -(s/2)(1 + dE/L) + s^2/(4 L).

L   relaxation energy (eV)
dE  energy of final minimum minus energy of initial minimum (eV)
F   field in the insulator, x  trap depth from the channel interface
The barrier is the lowest crossing energy above the initial minimum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ai_zeros

q = const.e
k_ev = const.k / q
kinetic = const.hbar**2 / (2 * const.m_e) / q * 1e18   # eV nm^2


def crossing_barrier(relax, reaction, ratio=1.0, low=-10.0, high=10.0):
    """Locate the crossing of the explicit surfaces numerically."""
    def initial(u):
        return relax * u**2

    def final(u):
        return ratio * relax * (u - 1)**2 + reaction

    u_cross = brentq(lambda u: final(u) - initial(u), low, high,
                     xtol=1e-14)
    return initial(u_cross), u_cross


def barrier_formula(relax, reaction):
    return (relax + reaction)**2 / (4 * relax)


def first_order(relax, reaction, shift):
    return 0.5 * shift * (1 + reaction / relax)


# ---- barrier, slope and remainder, from numerically located crossings ----
for relax in (0.8, 2.0, 3.1):
    for fraction in (-1.5, -0.6, 0.0, 0.2, 0.9, 1.3):
        reaction = fraction * relax
        numeric, u_cross = crossing_barrier(relax, reaction)
        assert abs(numeric - barrier_formula(relax, reaction)) < 1e-9
        step = 1e-3
        slope = (crossing_barrier(relax, reaction + step)[0]
                 - crossing_barrier(relax, reaction - step)[0]) / (2 * step)
        assert abs(slope - first_order(relax, reaction, 1.0)) < 1e-7
        assert abs(slope - u_cross) < 1e-7
        for shift in (0.05, 0.3):
            lowered = crossing_barrier(relax, reaction - shift)[0]
            remainder = (numeric - lowered
                         - first_order(relax, reaction, shift))
            assert abs(remainder + shift**2 / (4 * relax)) < 1e-9
            if fraction < -1:
                assert lowered > numeric      # inverted region

# ---- many coupled coordinates: constrained minimum on the seam ----
stiffness = np.array([[2.0, 0.3, -0.2], [0.3, 1.1, 0.25], [-0.2, 0.25, 0.7]])
displacement = np.array([0.9, -0.7, 1.2])
relax_many = 0.5 * displacement @ stiffness @ displacement


def initial_many(r):
    return 0.5 * r @ stiffness @ r


for reaction in (-0.3, 0.0, 0.4):
    def gap_many(r, reaction=reaction):
        return initial_many(r - displacement) + reaction - initial_many(r)
    found = minimize(initial_many, np.array([0.2, 0.1, 0.3]), method="SLSQP",
                     constraints={"type": "eq", "fun": gap_many},
                     options={"ftol": 1e-14, "maxiter": 300})
    assert abs(gap_many(found.x)) < 1e-6
    assert abs(found.fun - barrier_formula(relax_many, reaction)) < 1e-5


# ---- quantum rate density from explicit displaced-oscillator overlaps ----
def oscillator_overlaps(relax, quantum, size, used):
    """Squared overlaps of initial level m (row), final level n (column)."""
    strength = relax / quantum
    levels = np.arange(size)
    energies, vectors = eigh_tridiagonal(
        levels + strength, -np.sqrt(strength * levels[1:]))
    assert np.max(np.abs(energies[:used] - levels[:used])) < 1e-6
    return vectors**2


def quantum_density(overlap, reaction, quantum, thermal, top):
    """Thermal sum over energy-conserving pairs, per unit energy (1/eV)."""
    jump = int(round(reaction / quantum))
    assert abs(jump * quantum - reaction) < 1e-9
    m = np.arange(max(0, jump), top)
    weight = np.exp(-m * quantum / thermal) * (1 - np.exp(-quantum / thermal))
    return np.sum(weight * overlap[m, m - jump]) / quantum


def classical_density(relax, reaction, thermal):
    return (np.exp(-barrier_formula(relax, reaction) / thermal)
            / np.sqrt(4 * np.pi * relax * thermal))


# Small quantum compared with kT: the classical rate law must emerge.
soft = oscillator_overlaps(2.0, 0.02, 900, 225)
for reaction in (-0.4, 0.2, 0.4):
    ratio = (quantum_density(soft, reaction, 0.02, 0.1, 200)
             / classical_density(2.0, reaction, 0.1))
    assert abs(ratio - 1) < 0.01

# ---- worked example: round, rough model parameters ----
L, dE, T = 2.0, 0.4, 333.0
F_mvcm, x_nm = 1.0, 2.0
F_vnm = F_mvcm * 1e8 * 1e-9
s = F_vnm * x_nm
kT = k_ev * T
B0, u0 = crossing_barrier(L, dE)
B1, u1 = crossing_barrier(L, dE - s)
drop = B0 - B1
drop_first = first_order(L, dE, s)
# Reverse barriers are measured from the final minimum of each surface.
R0, R1 = B0 - dE, B1 - (dE - s)
assert abs(R0 - (L - dE)**2 / (4 * L)) < 1e-9
assert abs((R1 - R0) - (0.5 * s * (1 - dE / L) + s**2 / (4 * L))) < 1e-9
assert crossing_barrier(L, dE - (L + dE))[0] < 1e-12

print(f"Field in insulator: {F_mvcm:.1f} MV/cm")
print(f"Trap depth: {x_nm:.1f} nm")
print(f"Relaxation energy L: {L:.2f} eV")
print(f"Reaction energy dE at zero field: {dE:.2f} eV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Level lowering s = qFx: {s:.3f} eV")
print(f"Crossing position, zero field: {u0:.3f} (no unit)")
print(f"Crossing position, with field: {u1:.3f} (no unit)")
print(f"Capture barrier, zero field: {B0:.4f} eV")
print(f"Capture barrier, with field: {B1:.4f} eV")
print(f"Barrier reduction, exact: {drop:.4f} eV")
print(f"Barrier reduction, first order: {drop_first:.4f} eV")
print(f"Second-order term s^2/(4L): {s**2 / (4 * L):.4f} eV")
print(f"Reverse barrier, zero field: {R0:.4f} eV")
print(f"Reverse barrier, with field: {R1:.4f} eV")
print(f"Capture rate factor, exact: {np.exp(drop / kT):.1f}")
print(f"Capture rate factor, first order: {np.exp(drop_first / kT):.1f}")
s_rate = np.sqrt(4 * L * kT)
print(f"Lowering where s^2/(4L) = kT: {s_rate:.3f} eV")
print(f"Field for that lowering: {s_rate / x_nm * 10:.2f} MV/cm")
print(f"Lowering that removes the barrier: {L + dE:.2f} eV")
for depth in (1.0, 2.0, 3.0, 4.0):
    shift = F_vnm * depth
    exact = B0 - crossing_barrier(L, dE - shift)[0]
    print(f"Depth {depth:.0f} nm: exact {exact:.4f}, "
          f"first order {first_order(L, dE, shift):.4f} eV")

# ---- neglected effect: quantum motion of the nuclei ----
phonon = 0.05
overlap = oscillator_overlaps(L, phonon, 400, 115)
W0 = quantum_density(overlap, dE, phonon, kT, 100)
W1 = quantum_density(overlap, dE - s, phonon, kT, 100)
W_back = quantum_density(overlap, -dE, phonon, kT, 100)
assert abs(W0 / (W_back * np.exp(-dE / kT)) - 1) < 1e-6
print(f"Phonon energy, rough: {phonon:.3f} eV")
print("Quantum/classical rate, zero field: "
      f"{W0 / classical_density(L, dE, kT):.2f}")
print(f"Capture rate factor, quantum nuclei: {W1 / W0:.1f}")

# ---- neglected effect: unequal curvature ----
for ratio in (0.8, 1.2):
    before = crossing_barrier(L, dE, ratio, 0.0, 1.0)[0]
    after = crossing_barrier(L, dE - s, ratio, 0.0, 1.0)[0]
    print(f"Final/initial curvature {ratio:.1f}: barrier {before:.4f}, "
          f"reduction {before - after:.4f} eV")

# ---- neglected effect: electron tunnelling from channel to trap ----
offset, mass_ins = 3.0, 0.5


def tunnel_exponent(field):
    return 2 * quad(lambda z: np.sqrt((offset - field * z)
                                      * mass_ins / kinetic), 0, x_nm)[0]


G0, G1 = tunnel_exponent(0.0), tunnel_exponent(F_vnm)
closed = (4 / (3 * F_vnm) * np.sqrt(mass_ins / kinetic)
          * (offset**1.5 - (offset - s)**1.5))
assert abs(G1 - closed) < 1e-7
print(f"Insulator band offset, rough: {offset:.1f} eV")
print(f"Insulator tunnelling mass, rough: {mass_ins:.2f} m_e")
print(f"Tunnelling factor, zero field: {np.exp(-G0):.2e}")
print(f"Field gain of tunnelling factor: {np.exp(G0 - G1):.2f}")

# ---- neglected effect: carrier energy raised by channel confinement ----
eps_ins, eps_semi, mass_semi = 3.9, 10.0, 0.34
surface_field = F_vnm * eps_ins / eps_semi


def well_ground_energy(field):
    """Hard wall at z = 0 and linear potential, by finite differences."""
    h, points = 0.04, 1000
    z = h * np.arange(1, points + 1)
    t = kinetic / mass_semi / h**2
    return eigh_tridiagonal(2 * t + field * z, -t * np.ones(points - 1),
                            eigvals_only=True, select="i",
                            select_range=(0, 0))[0]


E_half = well_ground_energy(surface_field / 2)
E_full = well_ground_energy(surface_field)
airy = -ai_zeros(1)[0][0]
for energy, field in ((E_half, surface_field / 2), (E_full, surface_field)):
    scale = (kinetic / mass_semi * field**2)**(1 / 3)
    assert abs(energy / (airy * scale) - 1) < 2e-3
drop_confined = B0 - crossing_barrier(L, dE - s - E_half)[0]
print(f"Permittivities, rough: insulator {eps_ins:.1f}, "
      f"channel {eps_semi:.1f}")
print(f"Channel electron mass, rough: {mass_semi:.2f} m_e")
print(f"Channel surface field: {surface_field * 10:.2f} MV/cm")
print(f"Confinement energy, half surface field: {E_half:.3f} eV")
print(f"Confinement energy, upper bound: {E_full:.3f} eV")
print(f"Reduction with half-field confinement: {drop_confined:.4f} eV")

# ---- neglected effect: degeneracy, one occupied two-dimensional band ----
sheet = eps_ins * const.epsilon_0 * F_vnm * 1e9 / q * 1e-4      # cm^-2
states = mass_semi / (2 * np.pi * kinetic) * 1e14               # 1/(eV cm^2)
fermi = kT * np.log(np.expm1(sheet / (states * kT)))
filled = states * quad(lambda e: 1 / (np.exp((e - fermi) / kT) + 1),
                       0, 40 * kT)[0]
assert abs(filled / sheet - 1) < 1e-6
print(f"Channel sheet density: {sheet:.2e} cm^-2")
print(f"Fermi level above lowest subband: {fermi:.4f} eV")

# ---- neglected effects: pull on a displaced ion, breakdown ----
ion_move, breakdown = 0.05, 8.0
print(f"Ion displacement, rough: {ion_move:.2f} nm")
print(f"Field energy of one charge so moved: {F_vnm * ion_move:.4f} eV")
print(f"Breakdown field, rough: {breakdown:.0f} MV/cm")
print(f"Field / breakdown field: {F_mvcm / breakdown:.3f}")
print("no test failed")
```

Running it gives:

```
Field in insulator: 1.0 MV/cm
Trap depth: 2.0 nm
Relaxation energy L: 2.00 eV
Reaction energy dE at zero field: 0.40 eV
Temperature: 333 K
Thermal energy kT: 0.02870 eV
Level lowering s = qFx: 0.200 eV
Crossing position, zero field: 0.600 (no unit)
Crossing position, with field: 0.550 (no unit)
Capture barrier, zero field: 0.7200 eV
Capture barrier, with field: 0.6050 eV
Barrier reduction, exact: 0.1150 eV
Barrier reduction, first order: 0.1200 eV
Second-order term s^2/(4L): 0.0050 eV
Reverse barrier, zero field: 0.3200 eV
Reverse barrier, with field: 0.4050 eV
Capture rate factor, exact: 55.0
Capture rate factor, first order: 65.5
Lowering where s^2/(4L) = kT: 0.479 eV
Field for that lowering: 2.40 MV/cm
Lowering that removes the barrier: 2.40 eV
Depth 1 nm: exact 0.0588, first order 0.0600 eV
Depth 2 nm: exact 0.1150, first order 0.1200 eV
Depth 3 nm: exact 0.1688, first order 0.1800 eV
Depth 4 nm: exact 0.2200, first order 0.2400 eV
Phonon energy, rough: 0.050 eV
Quantum/classical rate, zero field: 2.69
Capture rate factor, quantum nuclei: 59.2
Final/initial curvature 0.8: barrier 0.6788, reduction 0.1219 eV
Final/initial curvature 1.2: barrier 0.7560, reduction 0.1094 eV
Insulator band offset, rough: 3.0 eV
Insulator tunnelling mass, rough: 0.50 m_e
Tunnelling factor, zero field: 1.26e-11
Field gain of tunnelling factor: 1.53
Permittivities, rough: insulator 3.9, channel 10.0
Channel electron mass, rough: 0.34 m_e
Channel surface field: 0.39 MV/cm
Confinement energy, half surface field: 0.082 eV
Confinement energy, upper bound: 0.130 eV
Reduction with half-field confinement: 0.1591 eV
Channel sheet density: 2.16e+12 cm^-2
Fermi level above lowest subband: -0.0104 eV
Ion displacement, rough: 0.05 nm
Field energy of one charge so moved: 0.0050 eV
Breakdown field, rough: 8 MV/cm
Field / breakdown field: 0.125
no test failed
```
